Proton ordering in hydrogen bonds: the transverse Ising (Blinc–de Gennes) model

A proton in a hydrogen bond O–H···O with two equivalent potential minima can sit near either oxygen atom. Coupling between bonds lowers the energy when the protons choose their sides in a common pattern. Thermal agitation works against that pattern, and so does tunnelling, which favours a state spread over both sides. We derive the temperature at which the pattern forms, the vibration whose frequency falls to zero there, the condition under which tunnelling prevents order even at zero temperature, and the effect of replacing protons by deuterons.

1. Premises and conventions

The results hold under five premises.

P1. The oxygen framework is rigid and contains N equivalent bonds. Bond i holds one particle of mass M, a proton or a deuteron, which moves along the bond with coordinate xᵢ measured from the midpoint. It sees a symmetric double well, V(−x) = V(x).

P2. The two lowest levels of each well are kept, and all higher levels are dropped.

P3. The bonds interact through the energy −½ Σᵢⱼ Kᵢⱼ xᵢ xⱼ, with Kᵢⱼ = Kⱼᵢ and Kᵢᵢ = 0. The sum runs over both indexes, so the factor ½ counts each pair once. No further constraint is placed on the number of protons near an oxygen atom.

P4. The positive direction on each bond can be chosen so that all Kᵢⱼ ≥ 0. The sum K₀ = Σⱼ Kᵢⱼ is positive, is the same for every bond, and does not depend on the isotope.

P5. The state of the whole system is approximated by a product of single-bond states, both in equilibrium and in motion. This is the mean-field approximation. No damping is included.

Electrostatics gives an interaction of the form in P3. A charge q displaced by x from a fixed opposite charge is a dipole qx. Two collinear point dipoles a distance R apart in vacuum have the energy −2q²xᵢxⱼ/(4πε₀R³), so for this pair Kᵢⱼ = q²/(2πε₀R³).

Under the convention of P4, "all xᵢ positive" names the ordered pattern. The bonds may point in different directions in space, so the pattern need not carry a net dipole moment. Throughout, k is Boltzmann's constant, T is the temperature, and spin operators are dimensionless.

2. From one bond to a pseudo-spin

The Hamiltonian of a single bond is

ĥ = −(ħ²/2M) d²/dx² + V(x).   (1)

Because V is symmetric, the ground state ψ₊ is even and the first excited state ψ₋ is odd. Take both real and normalised, with energies E₊ and E₋. Two numbers describe this pair of states:

W = E₋ − E₊,   δ = 2 ∫ ψ₊ x ψ₋ dx.   (2)

W > 0 is the tunnel splitting. The sign of ψ₋ is chosen so that δ > 0. Now form the combinations

|R⟩ = (ψ₊ + ψ₋)/√2,   |L⟩ = (ψ₊ − ψ₋)/√2.

By parity, x has zero mean in ψ₊ and in ψ₋. It follows that ⟨R|x|R⟩ = δ/2, ⟨L|x|L⟩ = −δ/2 and ⟨R|x|L⟩ = 0. Thus δ is the distance between the mean positions of the particle in its right and left states. In the same basis ĥ has two equal diagonal elements, (E₊ + E₋)/2, and the off-diagonal element −W/2.

Any Hermitian operator on two states is a combination of the unit matrix and the three spin-½ matrices Sˣ, Sʸ, Sᶻ, each of which is half a Pauli matrix. They obey [Sˣ, Sʸ] = iSᶻ and its cyclic permutations. Let |R⟩ and |L⟩ be the states with Sᶻ = +½ and −½. Dropping the constant (E₊ + E₋)/2, we have

ĥ = −W Sˣ,   x = δ Sᶻ.   (3)

This "pseudo-spin" records the position of the particle: Sᶻ says which side it is on, and Sˣ transfers it from one side to the other. Inserting (3) into P3 and adding up the bonds gives the transverse Ising Hamiltonian,

Ĥ = −W Σᵢ Sᵢˣ − ½ Σᵢⱼ Jᵢⱼ Sᵢᶻ Sⱼᶻ,   (4)

with

Jᵢⱼ = Kᵢⱼ δ²,   J₀ = Σⱼ Jᵢⱼ = K₀ δ².   (5)

The coupling contains δ² because each of the two interacting displacements brings one factor δ. Since Sˣ and Sᶻ do not commute, no state of a bond has both a definite side and the lowest tunnelling energy.

3. The mean-field free energy

The Gibbs variational principle states that, for any density matrix ρ, the quantity Tr(ρĤ) + kT Tr(ρ ln ρ) is an upper bound on the free energy. Under P5 we minimise it over products of single-bond density matrices.

A single-bond density matrix is fixed by three averages, s = ⟨Sˣ⟩, v = ⟨Sʸ⟩ and m = ⟨Sᶻ⟩:

ρ = ½ + 2(s Sˣ + v Sʸ + m Sᶻ).

Its eigenvalues are ½ + p and ½ − p, where p = √(s² + v² + m²) ≤ ½. The average m is the order parameter, and the mean displacement of the particle is mδ.

In a product state the interaction energy is −½ Σᵢⱼ Jᵢⱼ mᵢ mⱼ. Since mᵢmⱼ ≤ (mᵢ² + mⱼ²)/2 and Jᵢⱼ ≥ 0, this energy is at least −½ J₀ Σᵢ mᵢ², with equality when all mᵢ are the same. The trial free energy is therefore at least a sum of N identical single-bond functions, and it reaches that bound when every bond sits at the same minimum. It suffices to minimise the free energy per bond,

φ = −W s − ½ J₀ m² + kT [(½ + p) ln(½ + p) + (½ − p) ln(½ − p)].   (6)

The derivative of the square bracket with respect to p is ln[(1 + 2p)/(1 − 2p)] = 2 artanh(2p). It is positive for p > 0, and v enters φ through p alone, so the minimum has v = 0. It also diverges as p approaches ½, so for T > 0 the minimum lies at p < ½ and is a stationary point.

Define an energy Δ by Δ = 2kT artanh(2p), which is the same as

p = ½ tanh(Δ/2kT).   (7)

Using ∂p/∂s = s/p and ∂p/∂m = m/p, the conditions ∂φ/∂s = 0 and ∂φ/∂m = 0 become

Δ s/p = W,   Δ m/p = J₀ m.   (8)

Squaring and adding them, with s² + m² = p², gives

Δ = √(W² + J₀² m²).   (9)

Equations (7) to (9) describe a spin in thermal equilibrium with the Hamiltonian −W Sˣ − J₀m Sᶻ, whose two levels lie Δ apart. The neighbours tilt the double well by the energy J₀m, and that tilt has to reproduce the average m which causes it.

4. The ordering temperature

The second of equations (8) can be satisfied in two ways.

The disordered solution has m = 0. Then Δ = W and s = p, so s takes the value

s₀ = ½ tanh(W/2kT).   (10)

This solution exists at every temperature. Both sides of each bond are equally occupied.

The ordered solution has m ≠ 0. Dividing by m gives Δ/p = J₀. The first of equations (8), together with (7) and (9), then yields

s = W/J₀,   tanh(Δ/2kT) = 2Δ/J₀,   m = ±√(Δ² − W²)/J₀.   (11)

A real, nonzero m requires Δ > W. To see when this is possible, consider tanh(u)/u for u > 0. Its derivative is (2u − sinh 2u)/(2u² cosh² u), which is negative because sinh 2u > 2u. Hence tanh(Δ/2kT)/Δ falls steadily toward zero as Δ grows. It takes the value 2/J₀ at some Δ > W precisely when it starts above that value at Δ = W, that is, when

tanh(W/2kT) > 2W/J₀.   (12)

The root Δ is then unique.

To decide which solution is the equilibrium state, differentiate (6) twice with respect to m at the disordered solution. There ∂p/∂m = 0 and ∂²p/∂m² = 1/s₀, so

∂²φ/∂m² = W/s₀ − J₀.   (13)

By (10), this curvature is negative precisely when (12) holds. Whenever the ordered solution exists, the disordered one is not a minimum, and the minimum must be the ordered pair ±m. When (12) fails, the disordered solution is the sole stationary point and is the minimum.

The left side of (12) rises as T falls. Order therefore sets in below the temperature Tc at which the two sides are equal:

tanh(W/2kTc) = 2W/J₀.   (14)

As T rises to Tc, the root Δ falls to W and m goes continuously to zero.

Introduce the ratio of tunnelling to coupling,

r = 2W/J₀ = 2W/(K₀δ²).   (15)

For r < 1, solving (14) gives

kTc = W/(2 artanh r) = (J₀/4) g(r),   g(r) = r/artanh r.   (16)

The series 1/g = 1 + r²/3 + r⁴/5 + … has positive coefficients, so g decreases as r increases. Without tunnelling, g = 1 and kTc = J₀/4. Weak tunnelling lowers this by the factor 1 − r²/3, to second order in r.

5. Loss of order at zero temperature

A hyperbolic tangent of a finite argument is less than 1. Condition (12) therefore cannot be met at any temperature if

W ≥ J₀/2, that is, r ≥ 1.   (17)

Writing (16) as kTc = W/ln[(1 + r)/(1 − r)] shows that Tc falls to zero, as the inverse of a logarithm, when r approaches 1 from below.

The order parameter shows the same threshold. For r < 1 and T → 0, equation (11) gives Δ = J₀/2, so that

|m| = ½ √(1 − r²) at T = 0.   (18)

Tunnelling thus reduces the order below its full value ½ even in the ground state, and removes it at r = 1. For r ≥ 1 and T → 0, equation (10) gives s₀ = ½, which means that each bond is in the even state ψ₊. This is a pure state with zero entropy. The equal occupation of the two sides then comes from superposition, and the loss of order on raising r is called quantum disordering.

6. The soft mode

The motion of the pseudo-spins follows from the Heisenberg equation, ħ dS/dt = i[Ĥ, S]. With the commutation rules of section 2, and with operators on different bonds commuting, (4) gives

ħ dSᵢˣ/dt = Sᵢʸ Σⱼ Jᵢⱼ Sⱼᶻ,
ħ dSᵢʸ/dt = W Sᵢᶻ − Sᵢˣ Σⱼ Jᵢⱼ Sⱼᶻ,
ħ dSᵢᶻ/dt = −W Sᵢʸ.   (19)

Take averages. By P5, the average of a product of operators on different bonds is the product of their averages, so (19) becomes a closed set of equations for ⟨Sᵢˣ⟩, ⟨Sᵢʸ⟩ and ⟨Sᵢᶻ⟩.

Small deviations from equilibrium can be expanded in the eigenvectors of the real symmetric matrix Jᵢⱼ. Let cᵢ be one of them, with Σⱼ Jᵢⱼ cⱼ = J′cᵢ. The uniform vector has J′ = J₀. No eigenvalue is larger: at the bond where |cᵢ| is greatest, |J′||cᵢ| ≤ Σⱼ Jᵢⱼ|cⱼ| ≤ J₀|cᵢ|.

For one such pattern write

⟨Sᵢˣ⟩ = s + ξcᵢ,   ⟨Sᵢʸ⟩ = ηcᵢ,   ⟨Sᵢᶻ⟩ = m + ζcᵢ,

with small time-dependent amplitudes ξ, η and ζ. The term of zeroth order in the second of equations (19) is m(W − J₀s). It vanishes in the disordered phase because m = 0, and in the ordered phase because s = W/J₀. The terms of first order are

ħ dξ/dt = J₀m η,
ħ dη/dt = −J₀m ξ + (W − J′s) ζ,
ħ dζ/dt = −W η.   (20)

Differentiate the middle equation and substitute the other two:

ħ² d²η/dt² = −[J₀²m² + W(W − J′s)] η.

This is the equation of a harmonic oscillator, with angular frequency ω given by

(ħω)² = J₀²m² + W(W − J′s).   (21)

By the last of equations (20), the mean displacement of the particles oscillates at the same frequency. Since s > 0, the lowest frequency ω₀ belongs to the largest eigenvalue, J′ = J₀, which is the pattern of the ordered phase itself.

In the disordered phase, m = 0 and s = s₀, so

(ħω₀)² = W [W − (J₀/2) tanh(W/2kT)].   (22)

At high temperature ħω₀ tends to W, the splitting of an isolated bond. On cooling, the coupling cancels a growing part of the restoring force. The square bracket vanishes when tanh(W/2kT) = 2W/J₀, which is (14) again. A vibration whose frequency falls to zero in this way is called a soft mode. The dynamics and the free energy give the same Tc.

To find how the frequency vanishes, differentiate (22) with respect to T and use 1/cosh²(W/2kTc) = 1 − r². To first order in T − Tc,

(ħω₀)² = [W² J₀ (1 − r²)/(4kTc²)] (T − Tc).   (23)

Here kTc² means k times Tc². The frequency goes to zero as the square root of T − Tc.

In the ordered phase, s = W/J₀ makes the second term of (21) vanish for J′ = J₀, which leaves ħω₀ = J₀|m|. The frequency rises again below Tc, in step with the order parameter. At zero temperature, (18) and (22) give

ħω₀ = (J₀/2) √(1 − r²) for r < 1,
ħω₀ = √[W(W − J₀/2)] for r > 1.   (24)

Both expressions vanish at r = 1, so the mode also softens at the point of quantum disordering.

In the disordered phase the soft mode fixes the static response as well. Add a small bias −f Σᵢ Sᵢᶻ to (4), which makes the right side of each bond lower in energy than the left by f. The second of equations (8) becomes Δm/p = J₀m + f. To first order in f about the disordered solution, we may put Δ = W and p = s₀, and so

m/f = s₀/(W − J₀s₀) = W s₀/(ħω₀)².   (25)

With (23), this susceptibility diverges as 1/(T − Tc), which is the Curie–Weiss form.

7. The isotope effect

Label the proton by H and the deuteron by D. The isotope enters (4) through the two quantities W and δ. If both isotopes order, (5) and (16) give

Tc(D)/Tc(H) = [δ(D)/δ(H)]² × g(r(D))/g(r(H)).   (26)

The second factor is the tunnelling factor. It exceeds 1 when the deuteron has the smaller r, because g is a decreasing function.

The first factor is the geometric isotope effect. It follows from J₀ = K₀δ²: an isotope whose two positions lie farther apart carries a larger bond dipole and couples more strongly to its neighbours. This factor survives when tunnelling is switched off, for then g = 1 and Tc is proportional to δ². Equation (26) holds whether δ differs because the two isotopes see different wells or because they have different wave functions in the same well. A larger δ also lowers r, by (15), and so raises g.

8. Numerical illustration: a model of the ice VIII to ice VII transition

Take a model ice that obeys P1 to P5. Its ordered phase stands for ice VIII and its disordered phase for ice VII. All the numbers below belong to this model and rest on its assumed parameters.

For the well assume

V(x) = B(x² − a²)²,   (27)

with minima at x = ±a and a central barrier of height Ba⁴. The assumed parameters are B = 20 eV/Å⁴ and K₀ = 0.15 eV/Å², the same for both isotopes. Compression of the ice is represented by reducing a at fixed B and K₀, through the assumed values 0.36, 0.32, 0.28 and 0.24 Å. The masses are 1.007 amu for H and 2.014 amu for D.

To solve (1), put x = ℓy with ℓ = (ħ²/2MB)^(1/6). This choice makes ħ²/(2Mℓ²) equal to Bℓ⁴, so that

ĥ = Bℓ⁴ [−d²/dy² + (y² − a²/ℓ²)²].   (28)

The shape of the scaled problem depends on the single number a/ℓ. A heavier particle has a smaller ℓ and therefore sees wells that are farther apart on its own scale. Here ℓ = 0.217 Å for H and 0.193 Å for D.

Numerical diagonalisation of (28) gives the two lowest states. W and δ then follow from (2), J₀ from (5), r from (15) and Tc from (16). The entry "none" marks the cases that meet condition (17).

Isotope | a (Å) | W (meV) | δ (Å) | J₀ (meV) | r | Tc (K)
H | 0.36 | 3.62 | 0.646 | 62.5 | 0.116 | 181
H | 0.32 | 14.5 | 0.536 | 43.0 | 0.673 | 103
H | 0.28 | 34.6 | 0.433 | 28.1 | 2.46 | none
H | 0.24 | 57.4 | 0.362 | 19.7 | 5.82 | none
D | 0.36 | 0.262 | 0.672 | 67.7 | 0.00773 | 196
D | 0.32 | 2.36 | 0.573 | 49.3 | 0.0957 | 143
D | 0.28 | 10.6 | 0.463 | 32.2 | 0.661 | 77.6
D | 0.24 | 25.6 | 0.366 | 20.1 | 2.55 | none

Each step of compression raises W and lowers δ, and both changes raise r. The protonated model crosses r = 1 between a = 0.32 and 0.28 Å. The deuterated model needs more compression and crosses between 0.28 and 0.24 Å.

Consider the protonated model at a = 0.32 Å. With the same J₀ and no tunnelling it would order at J₀/4k = 125 K. Tunnelling multiplies this by g = 0.825, giving Tc = 103 K. By (22), the soft-mode energy ħω₀ is 11.2 meV at 300 K and 7.17 meV at 150 K, and it reaches zero at Tc. At zero temperature it has recovered to 15.9 meV, by (24), and the order parameter (18) is |m| = 0.370.

Deuteration at the same a raises Tc to 143 K, a ratio of 1.39. In (26) this ratio is the product of a geometric factor 1.15 and a tunnelling factor 1.21. Both exceed 1, although the two isotopes move in the same potential.

At a = 0.28 Å the isotope decides whether there is an ordered phase at all. The deuterated model orders at 77.6 K. The protonated model stays disordered down to zero temperature, where its soft mode keeps the energy 26.6 meV. Its ground level lies 82.5 meV above the well minima, below the barrier top at 123 meV. Equation (1) gives ψ₊″(0)/ψ₊(0) = (2M/ħ²)(Ba⁴ − E₊), which is then positive, so the proton density has a local minimum at the bond centre. Each proton still has two preferred positions, but tunnelling between them, with W > J₀/2, keeps the model in the phase that stands for ice VII.